# What tension-field theory leaves open about wrinkles in a floating film

**The argument under review**

The manuscript treats a long polymer film floating on a liquid. A misfit strain makes the middle want to be longer than the sides, so the middle is compressed and wrinkles. The reasoning has three parts.

1. A very thin film cannot carry compression, so the compressive stress is set to zero. This gives the wrinkled region.
2. The stress vanishes because wrinkles absorb the excess length. The condition of zero stress is therefore an equation for the wrinkles, and it gives their wavelength.
3. Should bending matter after all, minimizing the bending energy would supply the wavelength.

Part 1 is sound to leading order in small bending stiffness. Parts 2 and 3 need examination: how many properties of a wrinkle does zero stress fix, and what does bending energy prefer when it acts alone?

**The model and its conventions**

Let $x$ run along the strip and $|y|<b$ across it. Tension is positive, and stresses are forces per unit length. The film has thickness $t$, Young modulus $E$, Poisson ratio $\nu$, stretching stiffness $Y=Et$ and bending stiffness $B=Et^3/[12(1-\nu^2)]$. Its side edges are pulled outwards by a tension $T$. Rigid end bars carry a total force $F$ and impose the same mean strain $e_0$ on every line parallel to $x$. The misfit strain is

$$g(y)=g_0\left(1-\frac{y^2}{b^2}\right).$$

Raising the film by $w$ changes the liquid pressure beneath it by $-\rho g_{\rm grav}w$, so the liquid acts as a foundation of stiffness $K=\rho g_{\rm grav}$. Slopes are small, the end regions are ignored, and the wrinkle is $w=A(y)\cos kx$, with one wavelength $\lambda=2\pi/k$ across the strip.

Averaged over a wavelength, force balance along $y$ reads $d\langle N_{yy}\rangle/dy=0$, because the shear term is the $x$-derivative of a periodic function. Hence $\langle N_{yy}\rangle=T$ everywhere. Let $\epsilon$ denote the mean elastic strain, which is the geometric strain minus the misfit; for a flat film $\epsilon_{xx}=e_0-g(y)$. Hooke's law gives

$$N_{yy}=\frac{Y(\epsilon_{yy}+\nu\epsilon_{xx})}{1-\nu^2}=T
\;\Rightarrow\;
\epsilon_{yy}=\frac{(1-\nu^2)T}{Y}-\nu\epsilon_{xx}.$$

Inserting this in $N_{xx}=Y(\epsilon_{xx}+\nu\epsilon_{yy})/(1-\nu^2)$ gives $N_{xx}=Y\epsilon_{xx}+\nu T$. The constant $\nu T$ is absorbed by defining $e=e_0+\nu T/Y$.

**What a wrinkle does to the strain**

A wrinkled line is longer than its projection. Can this extra length be spread evenly along the line, whatever the wavelength? Take the additional in-plane displacements

$$u=\frac{kA^2}{8}\sin2kx,\qquad v=-\frac{AA'}{8}\cos2kx .$$

The slope contributes $w_x^2/2=(k^2A^2/4)(1-\cos2kx)$, while $u_x=(k^2A^2/4)\cos2kx$. The oscillations cancel:

$$u_x+\tfrac12w_x^2=\tfrac14k^2A^2 .$$

In the shear strain, $u_y$ and $v_x$ each equal $(kAA'/4)\sin2kx$, and $w_xw_y=-(kAA'/2)\sin2kx$. The sum is zero. Across the strip,

$$v_y+\tfrac12w_y^2=\frac{A'^2}{4}+\frac{A'^2-AA''}{8}\cos2kx .$$

The constant part is taken up by a mean displacement of the film along $y$, since $\langle N_{yy}\rangle$ is held at $T$. With $\varphi=kA$, the oscillating part is $(\varphi'^2-\varphi\varphi'')\cos2kx/(8k^2)$. For a smooth fixed $\varphi$ it vanishes as the wrinkles become fine. Neglecting it for now, the mean stress along $x$ is

$$N(y)=Y\left[e-g(y)+\tfrac14\varphi(y)^2\right].$$

The wavenumber has disappeared except through the product $\varphi=kA$.

**Part 1: what zero compression fixes**

The stretching energy per area that depends on $\varphi$ is $N^2/(2Y)$. Tension-field theory minimizes it over $\varphi^2\ge0$. Where $e>g$, the best choice is $\varphi=0$, and the film is taut. Where $e<g$, the choice $\varphi^2=4(g-e)$ brings the energy to zero. Thus

$$N=\max[0,\,Y(e-g)].$$

Let the wrinkled region be $|y|<a$. At its edge $e=g(a)$, so in the taut region

$$N=Y[g(a)-g(y)]=\frac{Yg_0}{b^2}(y^2-a^2).$$

The two taut sides must carry the whole end force:

$$F=\frac{2Yg_0}{b^2}\int_a^b(y^2-a^2)\,dy
=\frac{2Yg_0}{b^2}\left(\frac{b^3}{3}-a^2b+\frac{2a^3}{3}\right).$$

Division by $2b$, with $\alpha=a/b$, gives

$$\frac{F}{2b}=Yg_0\left(\frac13-\alpha^2+\frac{2\alpha^3}{3}\right).$$

The bracket has derivative $-2\alpha(1-\alpha)$ and falls steadily from $1/3$ to zero. In tension-field theory there is therefore one wrinkled region for $0<F/(2b)<Yg_0/3$.

For the example take $t=100$ nm, $E=3.0$ GPa, $\nu=0.35$, $b=20$ mm, $g_0=0.002$, $T=70$ mN/m and $F=2bT=2.8$ mN. Then $Y=300$ N/m and $Yg_0=600$ mN/m. The bracket must equal $70/600=0.1167$, which gives $\alpha=0.601$ and $a=12.03$ mm.

This region should not be read off from the flat film. The mean of $g$ is $2g_0/3$, so the flat film has

$$N_{\rm flat}=\frac{F}{2b}+Yg_0\left(\frac{y^2}{b^2}-\frac13\right).$$

At the centre this is $70-200=-130$ mN/m, and it changes sign at $9.31$ mm. Wrinkling removes the compressive force in the middle. At the same total force the sides then need less tension, so the common strain $e$ falls and further lines go slack. That is why the wrinkled region is wider than the region compressed in the flat film.

**Part 2: the missing equation**

In the wrinkled region the zero-stress condition says

$$k^2A^2=\frac{4g_0}{b^2}(a^2-y^2).$$

This is one equation for two unknowns, $A$ and $k$. At the centre it gives $kA=2\sqrt{g_0}\,\alpha=0.0538$. A wavelength of $0.445$ mm then requires an amplitude of about $3.8$ µm; half the wavelength requires half the amplitude, and so on. All these wrinkles absorb the same length. The manuscript's inference fails here: zero stress fixes the steepness of the wrinkle and leaves its wavelength free.

To distinguish the candidates, we need the energies that tension-field theory drops. Averaging over $x$, the foundation contributes $K\langle w^2\rangle/2=KA^2/4$. Bending contributes

$$\frac B2\langle(\nabla^2w)^2\rangle
=\frac B4\left(k^4A^2-2k^2AA''+A''^2\right).$$

Integration over $y$ by parts turns $-2k^2AA''$ into $+2k^2A'^2$, because the wrinkle dies out before the side edges. For the same reason the Gaussian-curvature part of the bending energy, which reduces to edge terms, drops out. The last term, $A''^2$, is neglected. Over most of the strip the amplitude varies slowly compared with $\cos kx$; near the edge of the wrinkled region it varies over about half a wavelength, but at the selected wavelength the term still amounts to only about $10^{-6}$ of the main bending energy.

The side tension also enters. In terms of stresses, the elastic energy is $(N^2+T^2-2\nu NT)/(2Y)$. The work of the side load supplies $-T\langle v_y\rangle$, where $v$ now includes the mean displacement. Apart from the fixed misfit, $\langle v_y\rangle=\epsilon_{yy}-A'^2/4$, and $\epsilon_{yy}=(T-\nu N)/Y$. Adding the two energies,

$$\frac{N^2+T^2-2\nu NT}{2Y}-\frac{T(T-\nu N)}{Y}+\frac{TA'^2}{4}
=\frac{N^2-T^2}{2Y}+\frac{TA'^2}{4}.$$

The constant does not matter. The last term is the work done against the side tension when the crests are not straight. With $A=\varphi/k$, the energy per unit length, including the end load, is

$$U=\int_{-b}^{b}\frac{N^2}{2Y}\,dy-Fe+W,$$

$$W=\frac14\int_{-b}^{b}\left[\left(Bk^2+\frac K{k^2}\right)\varphi^2+\left(\frac T{k^2}+2B\right)\varphi'^2\right]dy .$$

Set $B=0$. At fixed $\varphi$, every remaining term in $W$ falls as $1/k^2$, so finer wrinkles are always cheaper. With $k_0=(K/B)^{1/4}$ formed from the original $B$ as a unit, the computed energy above the tension-field value is $0.714$, $0.181$ and $0.045$ nJ/m at $k/k_0=1,2,4$. It drops by a factor of nearly four at each doubling. (Quadrature over the taut region leaves these small energies, and those of part 3, low by about $0.0006$ nJ/m, so their last digit is uncertain; the third value is $0.046$ when corrected.) The tension-field energy is a limit approached by ever finer wrinkles, and no finite wavelength attains it.

**Part 3: bending alone does not select either**

Now keep $B$ but remove both $K$ and the crest-tension term from $W$. At fixed $\varphi$ the energy rises as $Bk^2$, apart from a part independent of $k$. The computed excess is $0.038$, $0.153$ and $0.613$ nJ/m at $k/k_0=1/4,1/2,1$. These are values of the reduced energy $U$ only. Without crest tension the profile is rounded at its edge over about $25$ µm, far less than a wavelength, so the fine-wrinkle approximation fails there: with the in-plane displacements used above, a scaling estimate makes the cost of the neglected oscillating membrane strain at $k_0/4$ comparable to the computed excess itself, and this cost grows rapidly for longer waves. Bending prefers the longest wave available, which would be limited only by the size of the sheet or by effects outside the fine-wrinkle approximation.

A wavelength is selected when bending, which penalizes short waves, meets a cost that penalizes long ones. Long waves are tall, because $A=\varphi/k$; tall waves lift more liquid and bend the tensioned crests more. Write $I_0=\int\varphi^2dy$ and $I_1=\int\varphi'^2dy$. At equilibrium $U$ is stationary in $\varphi$ and $e$, so its total derivative with respect to $k$ equals the derivative at fixed $\varphi$ and $e$:

$$\frac{dU}{dk}=\frac14\left[2BkI_0-\frac{2}{k^3}(KI_0+TI_1)\right]=0 .$$

Multiplying by $2k^3$ and rearranging,

$$Bk^4=K+T\,\frac{I_1}{I_0}.$$

This is the equation missing from the manuscript. The profile depends weakly on $k$, so the right-hand side must be evaluated at the solution.

**A uniform film as a first limit**

If $\varphi$ does not vary with $y$, then $I_1=0$ and

$$\lambda_0=2\pi\left(\frac BK\right)^{1/4}.$$

Varying $U$ with respect to $\varphi$, and using $\partial N/\partial\varphi=Y\varphi/2$, gives, after multiplication by two,

$$N\varphi+\left(Bk^2+\frac K{k^2}\right)\varphi-\left(\frac T{k^2}+2B\right)\varphi''=0.$$

For uniform $\varphi$, $N=-(Bk^2+K/k^2)$. At $k^4=K/B$ the two terms are equal and $N=-2\sqrt{BK}$. The compression is therefore small, not strictly zero, and it vanishes with $B$.

Here $B=2.85\times10^{-13}$ J and $K=9807$ N/m³, so $\lambda_0=0.461$ mm and $2\sqrt{BK}=0.1057$ mN/m. As an independent test, the buckling problem of a uniform strip on the liquid was diagonalized on a grid, with simply supported ends and length $15.2\lambda_0$. The lowest load was $0.1058$ mN/m. The mode had wavelength $0.467$ mm, slightly above $\lambda_0$, because this length must hold a whole number of half-waves, here 30.

**The misfit film, with its edge**

In the actual film the crest tension matters, and the tension-field profile cannot be used blindly. It has $\varphi\propto\sqrt{a^2-y^2}$, whose slope diverges at the edge. Cutting the integral off at a distance $\delta\ll a$ from each edge,

$$\int\frac{y^2}{a^2-y^2}\,dy
=\int\left(\frac{a^2}{a^2-y^2}-1\right)dy
\simeq a\left(\ln\frac{2a}{\delta}-2\right).$$

Since $\int_{-a}^{a}(a^2-y^2)dy=4a^3/3$,

$$\frac{I_1}{I_0}\simeq\frac{3}{4a^2}\left(\ln\frac{2a}\delta-2\right).$$

The logarithm diverges as $\delta\to0$. What stops it is the crest tension itself, which rounds the profile. Near the edge the taut-side stress is $N\simeq N'(y-a)$, with $N'=2Yg_0a/b^2$. Balancing $N'd\,\varphi$ against $(T/k^2)\varphi/d^2$ in the profile equation gives

$$d=\left(\frac{T}{k^2N'}\right)^{1/3}.$$

At the selected wavelength $d=0.21$ mm, much less than $a$. This fixes the order of $\delta$ but not its numerical factor. The profile equation was therefore solved numerically together with the force balance, without imposing zero stress, and $U$ was minimized directly over $k$.

The minimum lies at $\lambda=0.445$ mm ($445$ µm). On this profile $TI_1/I_0=1512$ N/m³, so the right-hand side of the selection rule is $9807+1512=11319$ N/m³. The rule then gives

$$\lambda=\lambda_0\left(\frac{9807}{11319}\right)^{1/4}=0.445\ {\rm mm},$$

in agreement with the minimization. Crest tension shortens the wavelength by about 3.5 per cent relative to $\lambda_0$. Doubling the mesh from 1000 to 2000 points across the half-width moves the wavelength by less than $1$ nm.

At the centre, $\sqrt{a^2-y^2}$ has $\varphi''/\varphi=-1/a^2$. Neglecting $2B$ beside $T/k^2$, the profile equation predicts

$$N(0)=-\left[Bk^2+\frac{K+T/a^2}{k^2}\right]=-0.108\ {\rm mN/m},$$

and the full solution gives the same value to these digits. The flat film had $-130$ mN/m there. The strongest compression, $0.72$ mN/m, occurs at $y=11.7$ mm, about $1.5d$ inward from $y=a$. Thus $2\sqrt{BK}$ is not a bound on compression throughout this film. Even the larger value is small beside the $383$ mN/m tension at the side edges.

**Forcing the wrong wavelength**

The strongest reply to part 2 is to force different wavelengths at fixed $Y,B,K,T,F$ and misfit. Here the half-width is where the computed stress changes sign, and the stress error is the largest departure from tension-field theory.

| $\lambda$ (mm) | half-width (mm) | stress error (mN/m) | extra energy (nJ/m) |
|---|---|---|---|
| 0.223 | 11.95 | 1.4 | 2.80 |
| 0.445 | 11.89 | 2.0 | 1.32 |
| 0.890 | 11.81 | 3.3 | 2.78 |

The largest stress error lies at $y=a$, which falls between mesh points; evaluated at $y=a$ itself the middle entry is about $0.06$ mN/m higher, $2.1$ rather than $2.0$. A fourfold range of wavelength moves the half-width by about 1 per cent, and the stress error stays below 1 per cent of the largest tension. The extra energy, measured from the tension-field value, roughly doubles on either side. This follows from the selection rule: at fixed profile the short-wave and long-wave costs are equal at the optimum, apart from the small $2B\varphi'^2$ term. Changing $k$ by a factor $r$ multiplies their sum by $(r^2+r^{-2})/2$, which is $2.125$ for $r=2$ or $1/2$. The selecting energy is only about a thousandth of the tension-field stretching energy, $1146$ nJ/m. It can be neglected when finding the stress, but not when finding the wavelength.

Conversely, let $B$ change at fixed $Y$, with the wavelength free to adjust. Multiplying $B$ by 16 gives $0.893$ mm, and dividing it by 16 gives $0.222$ mm, while the half-width stays between $11.82$ and $11.94$ mm. The wavelength follows $B^{1/4}$ closely but not perfectly, because the logarithm in $I_1/I_0$ changes slowly with $d$. The stress error near the edge scales as $N'd\propto k^{-2/3}$, hence roughly as $B^{1/6}$; the computed errors give an exponent of about $0.18$. The strongest compression falls somewhat faster over this range, because it also contains the smaller residual compression found at the centre. Convergence to tension-field theory is therefore slower at the edge than at the centre, where the residual compression scales roughly as $B^{1/2}$.

**Other limits and the reach of the result**

The liquid is not essential. With $K=0$ and the same $T$, $F$ and film, crest tension alone balances bending and the selected wavelength is $0.752$ mm. Up to the logarithm, $Bk^4\sim T/a^2$, so $\lambda\sim2\pi(Ba^2/T)^{1/4}$. The width of the wrinkled region then affects the wavelength, but it still cannot determine it without $B$.

Two ends of the force range need care. As $F/(2b)$ approaches $Yg_0/3$, the region shrinks; once $d$ is comparable with $a$, the tension-field profile is no longer a valid starting point. Just below this limit the film in fact stays flat, because a finite compression is needed to pay for bending the film, lifting the liquid and curving the tensioned crests. As $F\to0$, put $\alpha=1-\eta$. The bracket in the force balance becomes $\eta^2-2\eta^3/3$, so the taut margin has relative width $\eta\simeq\sqrt{F/(2bYg_0)}$. When this margin is no wider than the edge layer, wrinkles reach the side edges, and the discarded edge terms, together with the energy of the liquid surface there, must be restored. In the example the computed amplitude at the sides is negligible.

The parameters are round values in the rough regime of a glassy-polymer film, about a hundred nanometres thick, floating on water; $T$ is close to the surface tension of clean water. The parabolic misfit is a model choice, which patterned swelling might approximate. The computed peak stress is $3.8$ MPa and the largest bending strain $4\times10^{-5}$, both modest for a glassy polymer. The squared slope is at most $0.003$, and at the selected wavelength the neglected oscillating membrane strain costs about $10^{-5}$ of the extra energy.

Real films are less uniform than this one. Where the foundation dominates, $\lambda\propto t^{3/4}$, so a film 10 per cent thicker has a wavelength about 7 per cent longer. A real film may also vary its wavelength across the strip. A local estimate at the centre, with $K+T/a^2$ as the long-wave cost, gives $0.456$ mm, 2.4 per cent above the single-wavelength result. The same estimate elsewhere, with cost $K-T\varphi''/\varphi$, falls to $0.37$ mm at $y=0.9a$ and $0.24$ mm at the point of strongest compression, so a single wavelength is a much cruder assumption near the edge than at the centre. The model does not allow wrinkles to branch, so it cannot say whether they would do so near the edge.

**Recommendation**

The calculation of the wrinkled region can stand, with its leading-order status stated. The claimed wavelength should be withdrawn and replaced by a minimization that contains bending and at least one cost of long waves. The revised manuscript should also report the amplitude with the wavelength, since zero stress ties the two together and a measurement of both would test that relation separately from the selection rule. The numerical output below gives the values used in this comment.

## Table of computed values

```
Thickness 100 nm, Young modulus 3.0 GPa
Poisson ratio 0.35, peak misfit strain 0.0020
Half-width b 20.0 mm, side tension T 70.0 mN/m
End force F 2.80 mN, liquid density 1000 kg/m^3
Stretching stiffness Y 300.0 N/m
Bending stiffness B 2.8490e-13 J
Foundation K 9806.6 N/m^3
-- Tension-field theory --
a/b 0.6014, wrinkled half-width a 12.028 mm
Flat strip: compressed half-width 9.309 mm
Flat strip: stress at centre -130.00 mN/m
Largest tension, at side edge 383.00 mN/m
Amplitude x wavenumber at centre 0.05379
Stretching energy 1145.70 nJ/m
-- Uniform strip on liquid --
lambda0 formula 0.4613 mm
lambda from eigenmode 0.4674 mm
2 sqrt(BK) 0.10572 mN/m
Buckling load from eigenvalue 0.10576 mN/m
-- Full profile, energy minimized over k --
Selected wavelength 0.4450 mm = 445.0 um
Wavelength from selection rule 0.4450 mm
Crest-tension cost T int phi'^2/int phi^2 1511.9 N/m^3
Centre amplitude 3.808 um
Centre stress -0.1084 mN/m
Centre stress formula -0.1084 mN/m
Strongest compression -0.7249 mN/m
  at y = 11.705 mm
Edge-layer width d 0.2135 mm
Wavelength without liquid, same T 0.7524 mm
Mesh 1000 to 2000: wavelength shift 0.38 nm
Mesh 1000 to 2000: edge shift 0.083 um
-- Forced wavelength: half-width, stress error, extra energy --
0.2225 mm: 11.945 mm, 1.358 mN/m, 2.7975 nJ/m
0.4450 mm: 11.890 mm, 2.044 mN/m, 1.3227 nJ/m
0.8901 mm: 11.814 mm, 3.281 mN/m, 2.7830 nJ/m
-- B scaled, Y fixed: wavelength, half-width, stress error --
B x 16.0000: 0.8933 mm, 11.819 mm, 3.401 mN/m
B x 1.0000: 0.4450 mm, 11.890 mm, 2.044 mN/m
B x 0.0625: 0.2217 mm, 11.939 mm, 1.250 mN/m
-- Extra energy with one cost removed --
B=0, k/k0=1,2,4: 0.7136, 0.1806, 0.0453 nJ/m
B only, k/k0=1/4,1/2,1: 0.0379, 0.1529, 0.6125 nJ/m
-- Neglected effects and limits --
Leftover membrane energy/extra energy 1.32e-05
Transverse/main bending energy 1.00e-06
Largest slope squared 2.89e-03
Side-edge/largest amplitude 4.2e-74
Wavelength preferred locally at centre 0.4558 mm
Largest bending strain 3.79e-05
Largest film stress 3.83 MPa
```
